# Orbach Relaxation from Rate Equations and from the Resonant Raman Integral: a numerical check

```python
"""
Orbach spin-lattice relaxation of a ground pair a, b through a real level c.
Result under test (equal couplings):
    1/T1 = Gamma * n,   n = 1/(exp(Delta/kT) - 1),
    Gamma = 3 V^2 Delta^3 / (2 pi hbar^4 rho v^5),
obtained from rate equations and as the resonant part of the two-phonon
(Raman) integral.
Delta: energy of c; V: coupling energy per unit strain; rho: mass density;
v: sound speed (three equal branches); delta: splitting of a and b;
gamma = 2 Gamma (n+1): total decay rate of c.
Energies are given as temperatures (energy / k) in kelvin.
"""
import math
import numpy as np
from scipy.constants import hbar, k as k_B
from scipy.optimize import brentq
from scipy.special import zeta

DELTA_K, V_K, SPLIT_K, DEBYE_K = 50.0, 100.0, 0.5, 150.0
RHO, SOUND = 2000.0, 3000.0
omega0 = k_B * DELTA_K / hbar


def occupation(energy_K, T):
    return 1.0 / np.expm1(energy_K / T)


def emission_rate(energy_K):
    """Spontaneous one-phonon rate c -> a from the closed formula."""
    return (3 * (k_B * V_K)**2 * (k_B * energy_K)**3
            / (2 * math.pi * hbar**4 * RHO * SOUND**5))


Gamma = emission_rate(DELTA_K)

# --- 1. Golden rule by explicit sum over the modes of a periodic box ---
shell = 28.0                       # resonant wave number in units of 2 pi/L
box = 2 * math.pi * shell * SOUND / omega0
m = np.arange(-34, 35)
mx, my, mz = np.meshgrid(m, m, m, indexing="ij")
radius = np.sqrt(mx**2 + my**2 + mz**2).ravel()
radius = radius[radius > 0]
q = 2 * math.pi * radius / box
omega = SOUND * q
sigma = 0.03 * omega0              # smooth replacement of the delta function
delta_fn = (np.exp(-0.5 * ((omega - omega0) / sigma)**2)
            / (sigma * math.sqrt(2 * math.pi)))
strain_sq = hbar * q**2 / (2 * RHO * box**3 * omega)
Gamma_sum = (2 * math.pi / hbar**2 * (k_B * V_K)**2
             * 3 * np.sum(strain_sq * delta_fn))
# smoothing a cubic law raises the sum by about 3*0.03^2 = 0.3 percent
assert abs(Gamma_sum / Gamma - 1) < 0.006


# --- 2. Rate equations: eigenvalues of the three-level rate matrix ---
def decay_rates(A, B, n_a, n_b):
    up_a, up_b = A * n_a, B * n_b
    down_a, down_b = A * (n_a + 1), B * (n_b + 1)
    R = np.array([[-up_a, 0, down_a],
                  [0, -up_b, down_b],
                  [up_a, up_b, -down_a - down_b]])
    return np.sort(-np.linalg.eigvals(R).real)


for n in (1e-4, 0.05, 2.0):
    rates = decay_rates(1.0, 1.0, n, n)
    assert np.allclose(rates[1:], [n, 3 * n + 2], rtol=1e-8)
    A, B = 1.0, 0.25
    rates = decay_rates(A, B, n, n)
    S = (A + B) * (2 * n + 1)
    root = math.sqrt(S**2 - 4 * A * B * n * (3 * n + 2))
    assert np.allclose(rates[1:], [(S - root) / 2, (S + root) / 2], rtol=1e-7)
slow_unequal = decay_rates(1.0, 0.25, 1e-4, 1e-4)[1] / 1e-4
assert abs(slow_unequal / (2 * 0.25 / 1.25) - 1) < 1e-3

# finite splitting: the two gaps are Delta +- delta/2
gap_a, gap_b = DELTA_K + SPLIT_K / 2, DELTA_K - SPLIT_K / 2
split_rate = Gamma * decay_rates(emission_rate(gap_a) / Gamma,
                                 emission_rate(gap_b) / Gamma,
                                 occupation(gap_a, 4.0),
                                 occupation(gap_b, 4.0))[1]
orbach_4K = Gamma * occupation(DELTA_K, 4.0)
assert abs(split_rate / orbach_4K - 1) < 0.01


# --- 3. Common phonon field: coherence between a and b ---
def liouvillian_eigenvalues(splitting, A, B, n):
    H = np.diag([0.0, splitting, 1000.0])
    lower = np.zeros((3, 3))
    lower[0, 2], lower[1, 2] = math.sqrt(A), math.sqrt(B)
    one = np.eye(3)
    L = -1j * (np.kron(H, one) - np.kron(one, H.T))
    for J in (math.sqrt(n + 1) * lower, math.sqrt(n) * lower.T):
        JJ = J.T @ J
        L = L + np.kron(J, J) - 0.5 * (np.kron(JJ, one) + np.kron(one, JJ.T))
    return np.linalg.eigvals(L)


split_over_Gamma = k_B * SPLIT_K / hbar / Gamma
ev = liouvillian_eigenvalues(split_over_Gamma, 1.0, 0.25, 0.05)
assert np.sum(abs(ev) < 1e-8) == 1
population = -ev[abs(ev.imag) < split_over_Gamma / 2].real
slow_quantum = np.min(population[population > 1e-8])
slow_classical = decay_rates(1.0, 0.25, 0.05, 0.05)[1]
assert abs(slow_quantum / slow_classical - 1) < 0.02
ev_degenerate = liouvillian_eigenvalues(0.0, 1.0, 0.25, 0.05)
stationary_degenerate = int(np.sum(abs(ev_degenerate) < 1e-8))
assert stationary_degenerate == 2

# --- 4. Both time orders: effective coupling |a;1,0> -> |b;0,1> ---
nb, g, w = 4, 0.005, 0.4           # boson states, coupling, phonon energy
low = np.diag(np.sqrt(np.arange(1, nb)), 1)
num, Ib = np.diag(np.arange(nb)), np.eye(nb)
flip = np.array([[0, 0, 1], [0, 0, 1], [1, 1, 0]], dtype=float)
x = low + low.T
H = (np.kron(np.diag([0.0, 0.0, 1.0]), np.eye(nb * nb))
     + w * np.kron(np.eye(3), np.kron(num, Ib) + np.kron(Ib, num))
     + g * np.kron(flip, np.kron(x, Ib) + np.kron(Ib, x)))
E, U = np.linalg.eigh(H)
index = [s * nb * nb + i * nb + j for s in (0, 1) for i, j in ((1, 0), (0, 1))]
chosen = np.argsort(np.sum(U[index]**2, axis=0))[-4:]
left, _, right = np.linalg.svd(U[np.ix_(index, chosen)])
ortho = left @ right
H_eff = ortho @ np.diag(E[chosen]) @ ortho.T
amplitude_exact = H_eff[3, 0] / g**2
amplitude_formula = -(1 / (1 - w) + 1 / (1 + w))
assert abs(amplitude_exact / amplitude_formula - 1) < 0.01

# --- 5. Width of c and area of the resonance from exact evolution ---
# c coupled to two discretized continua (phonon left with a, or with b)
A, B, half_band, N = 0.4, 0.2, 15.0, 600
grid = np.linspace(-half_band, half_band, N)
step = grid[1] - grid[0]
H = np.diag(np.concatenate([grid, grid, [0.0]]))
H[-1, :N] = H[:N, -1] = math.sqrt(A * step / (2 * math.pi))
H[-1, N:2 * N] = H[N:2 * N, -1] = math.sqrt(B * step / (2 * math.pi))
E, U = np.linalg.eigh(H)


def transferred(t):
    real = (U[N:2 * N] * np.cos(E * t)) @ U[:N].T
    imag = (U[N:2 * N] * np.sin(E * t)) @ U[:N].T
    return np.sum(real**2 + imag**2)


flux_exact = (transferred(80.0) - transferred(30.0)) / 50.0
flux_formula = A * B / (A + B)
# the finite band cuts off tails holding about 1.3 percent of the Lorentzian
# area, but it also shifts c with energy, which widens the peak by as much
assert abs(flux_exact / flux_formula - 1) < 0.03

# --- 6. Full two-phonon integral ---
nodes, weights = np.polynomial.legendre.leggauss(60)


def two_phonon_rate(T, scale=1.0, cutoff=DEBYE_K / DELTA_K):
    """W_ab + W_ba in 1/s; scale multiplies V^2; y = omega/omega0."""
    G = scale * Gamma
    half_width = G * (occupation(DELTA_K, T) + 1) / omega0
    edges = {0.0, 0.1, 0.2, 0.4, 1.0, 1.5, 2.0, cutoff}
    for f in (1, 3, 10, 30, 100, 300):
        edges |= {1 - f * half_width, 1 + f * half_width}
    edges = sorted(e for e in edges if 0 <= e <= cutoff)
    total = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        y = 0.5 * (hi + lo) + 0.5 * (hi - lo) * nodes
        n = occupation(DELTA_K * y, T)
        amp = 1 / (1 - y - 1j * half_width) + 1 / (1 + y)
        total += 0.5 * (hi - lo) * np.sum(
            weights * y**6 * n * (n + 1) * abs(amp)**2)
    return G**2 * total / (math.pi * omega0)


def orbach_rate(T, scale=1.0):
    return scale * Gamma * occupation(DELTA_K, T)


def remainder(T, scale=1.0):
    return two_phonon_rate(T, scale) - orbach_rate(T, scale)


for T in (4.0, 6.0, 10.0):
    assert abs(two_phonon_rate(T) / orbach_rate(T) - 1) < 0.03
# the remainder is of fourth order in V: halving V^2 divides it by four
scaling = remainder(3.0) / remainder(3.0, 0.5)
assert abs(scaling / 4 - 1) < 0.02


def raman_T7(T):
    return (4 * Gamma**2 / (math.pi * omega0) * math.factorial(6) * zeta(6)
            * (T / DELTA_K)**7)


T7_ratio = two_phonon_rate(0.5) / raman_T7(0.5)
assert abs(T7_ratio - 1) < 0.02
# no phonons at the resonance: the Orbach term is absent
cut_ratio = two_phonon_rate(4.0, cutoff=0.8) / orbach_4K
assert cut_ratio < 0.05
T_cross = brentq(lambda T: math.log(remainder(T) / orbach_rate(T)), 1.5, 3.0)

# --- Output ---
n4 = occupation(DELTA_K, 4.0)
gamma4 = 2 * Gamma * (n4 + 1)
print(f"Delta/k = {DELTA_K:.1f} K, V/k = {V_K:.1f} K")
print(f"delta/k = {SPLIT_K:.1f} K, Debye temperature = {DEBYE_K:.1f} K")
print(f"density = {RHO:.0f} kg/m^3, sound speed = {SOUND:.0f} m/s")
print(f"omega0 = Delta/hbar = {omega0:.4e} rad/s")
print(f"Gamma, formula = {Gamma:.4e} 1/s")
print(f"Gamma, explicit mode sum = {Gamma_sum:.4e} 1/s")
print(f"prefactor Gamma/(Delta/k)^3 = {Gamma / DELTA_K**3:.4e} 1/(s K^3)")
print(f"width gamma of c at 4 K = {gamma4:.4e} 1/s")
print(f"gamma/omega0 at 4 K = {gamma4 / omega0:.3e}")
print(f"(delta/hbar)/gamma at 4 K = {k_B * SPLIT_K / hbar / gamma4:.3f}")
print(f"hbar gamma/(kT) at 4 K = {hbar * gamma4 / (k_B * 4.0):.3e}")
print(f"occupation n(Delta) at 4 K = {n4:.4e}")
print(f"Orbach rate at 4 K = {orbach_4K:.4e} 1/s")
print(f"T1 at 4 K = {1e6 / orbach_4K:.3f} microseconds")
print(f"rate matrix with finite delta, 4 K = {split_rate:.4e} 1/s")
print("T (K) | Orbach rate (1/s) | full integral (1/s) | ratio full/Orbach")
for T in (2.0, 3.0, 4.0, 6.0, 10.0):
    full, orb = two_phonon_rate(T), orbach_rate(T)
    print(f"{T:5.1f} | {orb:.4e} | {full:.4e} | {full / orb:.5f}")
print(f"Orbach part equals remainder at T = {T_cross:.3f} K")
print(f"remainder at 3 K, V^2 over V^2/2: ratio = {scaling:.4f}")
print(f"integral / T^7 law at 0.5 K (delta neglected) = {T7_ratio:.4f}")
print(f"cutoff at 0.8 Delta, 4 K: integral/Orbach formula = {cut_ratio:.5f}")
print(f"Gamma_b = Gamma_a/4, n = 1e-4: slow rate/(Gamma_a n) = "
      f"{slow_unequal:.5f}")
print(f"same couplings, n = 0.05: slow rate/Gamma_a, rate matrix = "
      f"{slow_classical:.6f}")
print(f"same, Liouvillian with common phonon field = {slow_quantum:.6f}")
print(f"stationary states at delta = 0, common field = "
      f"{stationary_degenerate}")
print(f"two-order amplitude, hbar omega = 0.4 Delta (units g^2/Delta): "
      f"exact {amplitude_exact:.4f}, formula {amplitude_formula:.4f}")
print(f"resonant flux, Gamma_a = {A}, Gamma_b = {B} (model units): "
      f"exact {flux_exact:.5f}, formula {flux_formula:.5f}")
print("OK")
```

Running it gives:

```
Delta/k = 50.0 K, V/k = 100.0 K
delta/k = 0.5 K, Debye temperature = 150.0 K
density = 2000 kg/m^3, sound speed = 3000 m/s
omega0 = Delta/hbar = 6.5460e+12 rad/s
Gamma, formula = 4.9811e+09 1/s
Gamma, explicit mode sum = 4.9946e+09 1/s
prefactor Gamma/(Delta/k)^3 = 3.9849e+04 1/(s K^3)
width gamma of c at 4 K = 9.9623e+09 1/s
gamma/omega0 at 4 K = 1.522e-03
(delta/hbar)/gamma at 4 K = 6.571
hbar gamma/(kT) at 4 K = 1.902e-02
occupation n(Delta) at 4 K = 3.7267e-06
Orbach rate at 4 K = 1.8563e+04 1/s
T1 at 4 K = 53.871 microseconds
rate matrix with finite delta, 4 K = 1.8596e+04 1/s
T (K) | Orbach rate (1/s) | full integral (1/s) | ratio full/Orbach
  2.0 | 6.9177e-02 | 7.8367e-01 | 11.32845
  3.0 | 2.8780e+02 | 3.0543e+02 | 1.06126
  4.0 | 1.8563e+04 | 1.8711e+04 | 1.00795
  6.0 | 1.1976e+06 | 1.1972e+06 | 0.99969
 10.0 | 3.3790e+07 | 3.3743e+07 | 0.99859
Orbach part equals remainder at T = 2.324 K
remainder at 3 K, V^2 over V^2/2: ratio = 3.9988
integral / T^7 law at 0.5 K (delta neglected) = 1.0112
cutoff at 0.8 Delta, 4 K: integral/Orbach formula = 0.00781
Gamma_b = Gamma_a/4, n = 1e-4: slow rate/(Gamma_a n) = 0.39999
same couplings, n = 0.05: slow rate/Gamma_a, rate matrix = 0.019831
same, Liouvillian with common phonon field = 0.019831
stationary states at delta = 0, common field = 2
two-order amplitude, hbar omega = 0.4 Delta (units g^2/Delta): exact -2.3801, formula -2.3810
resonant flux, Gamma_a = 0.4, Gamma_b = 0.2 (model units): exact 0.13333, formula 0.13333
OK
```
